\section*{Zero-bias permittivity does not fix the charge of a DRAM capacitor}

\section{Choosing between two films}

A designer must choose one of two dielectric films for a memory cell. Thickness, electrode area, supply voltage and bit-line capacitance are already fixed. Small-signal measurements at zero bias give a relative permittivity of 60 for film A and 40 for film B. If these values are inserted in the formula for a linear capacitor, film A stores 50\% more charge and gives the larger read signal. For the two model films below, both conclusions are wrong at the operating voltage: film B stores 13\% more charge and gives the larger signal.

The zero-bias measurement itself is correct. It gives the slope of the charge--voltage curve at the origin, whereas the cell uses the height of that curve at a finite voltage.

\section{The counter-example}

\subsection{Cell and dielectric}

The supply voltage is $V_{DD}=1.0$ V. The common plate is held at $V_{DD}/2$, and the storage node is written to $0$ or $V_{DD}$. The capacitor therefore sees $\pm V_0$, with $V_0=V_{DD}/2=0.50$ V, and not the full supply voltage. For a uniform field in a film of thickness $d=5.0$ nm,
\begin{equation}
E_0=\frac{V_0}{d}=0.10\ \mathrm{V/nm}=1.0\ \mathrm{MV/cm}.
\end{equation}

Let $P$ be the part of the polarization that depends nonlinearly on the field, and $D$ the electric displacement. The model, at fixed temperature and without leakage, is
\begin{align}
E&=f(P)=aP+bP^3+cP^5, \label{model}\\
D&=\varepsilon_0k_bE+P .\label{disp}
\end{align}
The constant $k_b=25$ represents the part of the response taken as linear. With fields in MV/cm and $P$, $D$ in $\mu$C/cm$^2$, $\varepsilon_0=0.08854$. In these units the coefficients are
\begin{align}
\text{A:}\quad &a=0.3227,\quad b=0.300,\quad c=0,\\
\text{B:}\quad &a=0.7529,\quad b=-0.080,\quad c=0.008 .
\end{align}

The small-signal relative permittivity at bias field $E$ is $k(E)=\varepsilon_0^{-1}\,dD/dE$. Differentiating (\ref{model}) gives $dE/dP=f'(P)$, so $dP/dE=1/f'(P)$ wherever $f'(P)\neq0$. Equation (\ref{disp}) then yields
\begin{equation}
k(E)=k_b+\frac{1}{\varepsilon_0\,(a+3bP^2+5cP^4)} .\label{k}
\end{equation}
At zero field $P=0$, and
\begin{equation}
k(0)=k_b+\frac{1}{\varepsilon_0a}.
\end{equation}
The coefficients $b$ and $c$ have dropped out. They shape the response at the operating field, and the zero-bias measurement contains no information about them.

Both films are free of hysteresis in this model, because $f'(P)>0$ for every $P$. For A this is clear, since $a$ and $b$ are positive and $c=0$. For B, $f'$ is a quadratic in $P^2$ with positive leading coefficient and discriminant
\begin{equation}
9b^2-20ac=0.0576-0.1205<0,
\end{equation}
so it has no real zero. Each field then corresponds to one polarization.

\subsection{The stored charge}

At $E_0=1$ MV/cm the solutions of (\ref{model}) are $P_A=1.2562$ and $P_B=1.6986$ $\mu$C/cm$^2$. Substitution confirms them:
\begin{align}
\text{A:}\quad &0.405+0.595=1.000,\\
\text{B:}\quad &1.279-0.392+0.113=1.000 .
\end{align}
The linear part of the displacement is $0.08854\times25\times1=2.214$ $\mu$C/cm$^2$ in both films. Hence
\begin{align}
D_A&=2.214+1.256=3.470\ \mu\mathrm{C/cm^2},\\
D_B&=2.214+1.699=3.912\ \mu\mathrm{C/cm^2},
\end{align}
where the last digit of $D_B$ comes from the unrounded terms. The ratio is $D_B/D_A=1.128$.

The cell area is $0.15\ \mu$m$^2$, and $1\ \mu$C/cm$^2$ equals 10 fC/$\mu$m$^2$. The stored charges are therefore 5.20 fC for A and 5.87 fC for B. Since $D(-E)=-D(E)$, the charge moved between the two written states is twice as large.

The zero-bias estimate $\varepsilon_0k(0)E_0$ gives 5.31 $\mu$C/cm$^2$ for A and 3.54 for B. It is 53\% above the model charge for A and 9\% below it for B.

\subsection{The same charge from the permittivity curve}

Equation (\ref{k}) gives these values:
\begin{center}
\begin{tabular}{ccc}
$E$ (MV/cm) & $k_A$ & $k_B$\\
0.00 & 60.00 & 40.00\\
0.25 & 42.85 & 40.55\\
0.50 & 35.88 & 42.50\\
0.75 & 33.03 & 47.07\\
1.00 & 31.48 & 53.70
\end{tabular}
\end{center}
Simpson's rule with spacing 0.25 MV/cm integrates them:
\begin{align}
D_A&\simeq0.08854\,\frac{0.25}{3}\,[60.00+4(42.85)\notag\\
&\quad+2(35.88)+4(33.03)+31.48]=3.44,\\
D_B&\simeq0.08854\,\frac{0.25}{3}\,[40.00+4(40.55)\notag\\
&\quad+2(42.50)+4(47.07)+53.70]=3.90,
\end{align}
in $\mu$C/cm$^2$. Five bias points reproduce the charges found from $P$ to within 1\% and give the correct ranking.

Comparing the maxima of the two curves would not have helped. Film B peaks at $k=53.7$ near 1.01 MV/cm, which is still below the peak of 60 in film A. Film A has the higher peak, but its permittivity is high over a small part of the voltage range.

\section{The general statement and its proof}

\subsection{Charge as an integral}

Consider a parallel-plate capacitor of area $A$ with a uniform field, no leakage, and a differentiable, single-valued response $D(E)$ with $D(0)=0$. The small-signal permittivity must describe the same response as the charging process, which requires that the relevant polarization follow both the ac signal and the write pulse. Then
\begin{equation}
\frac{Q(V_0)}{A}=\varepsilon_0\int_0^{V_0/d}k(E)\,dE .\label{main}
\end{equation}

To prove this, note that Gauss's law gives $Q=AD$ for the charge on the positive electrode, and that $V=Ed$. The chain rule gives the differential capacitance,
\begin{equation}
C(V)=\frac{dQ}{dV}=A\,\frac{dD}{dE}\,\frac{dE}{dV}
=\frac{\varepsilon_0A}{d}\,k(V/d).
\end{equation}
Integrating from $0$, where $Q=0$, to $V_0$,
\begin{equation}
Q(V_0)=\int_0^{V_0}C(V)\,dV
=\frac{\varepsilon_0A}{d}\int_0^{V_0}k(V/d)\,dV .
\end{equation}
The substitution $V=Ed$, $dV=d\,dE$, cancels the thickness in the prefactor and gives (\ref{main}).

The permittivity that belongs in the linear capacitor formula at $V_0$ is thus the field average
\begin{equation}
\bar k=\frac{1}{E_0}\int_0^{E_0}k(E)\,dE=\frac{D(E_0)}{\varepsilon_0E_0}.
\end{equation}
It is 39.2 for film A and 44.2 for film B.

\subsection{Why one value cannot determine the average}

Suppose that only $k(0)=k_0>1$ is known. Within the class of smooth, even functions with $k(E)\ge1$, the average $\bar k$ over $0<E<E_0$ can take any value above 1. For a target $\bar k$ between 1 and $k_0$, take
\begin{equation}
k(E)=1+\frac{k_0-1}{(1+E^2/s^2)^{3/2}} .\label{family}
\end{equation}
Its integral follows from
\begin{align}
\frac{d}{dE}\frac{E}{\sqrt{1+E^2/s^2}}
&=\frac{1}{\sqrt{1+E^2/s^2}}-\frac{E^2/s^2}{(1+E^2/s^2)^{3/2}}\notag\\
&=\frac{1}{(1+E^2/s^2)^{3/2}},
\end{align}
so that
\begin{equation}
\bar k=1+\frac{k_0-1}{\sqrt{1+E_0^2/s^2}} .
\end{equation}
As the field scale $s$ runs from zero to infinity, $\bar k$ runs continuously from 1 to $k_0$. For a target $\bar k\ge k_0$, take instead
\begin{equation}
k(E)=k_0+3(\bar k-k_0)\frac{E^2}{E_0^2},
\end{equation}
whose average is $k_0+(\bar k-k_0)=\bar k$, because $E^2/E_0^2$ averages to $1/3$. This proves that $k(0)$ does not determine the charge. It is a statement about what the measurement implies, and does not claim that a material exists for each curve.

The functions (\ref{family}) have their maximum at zero field. Knowing that $k_0$ is the peak therefore adds the upper bound $\bar k\le k_0$, but still does not fix $\bar k$. Nor does it fix a ranking. If film 1 has the larger peak $k_1$ and film 2 is linear with $1<k_2<k_1$, choosing $s$ small enough in film 1 brings its average below $k_2$.

\subsection{When the zero-bias value is enough}

In a linear film $k(E)=k(0)$, and the usual formula is recovered. A ranking by $k(0)$ is also correct when two films share the same normalized curve, $k_i(E)=k_i(0)\,g(E)$ with common $g$, because the integral of $g$ cancels from the charge ratio. This comparison requires equal thickness and voltage.

At low field the model gives a quantitative condition. Insert $P=E/a+pE^3$ in (\ref{model}) and keep terms up to $E^3$:
\begin{equation}
E=E+apE^3+\frac{b}{a^3}E^3 .
\end{equation}
Thus $p=-b/a^4$, and
\begin{equation}
D=\varepsilon_0k(0)E-\frac{b}{a^4}E^3+O(E^5).\label{series}
\end{equation}
Positive $b$ places the charge below the zero-bias estimate, and negative $b$ places it above. The expansion needs $|b|E^2/a^3\ll1$. At 1 MV/cm this ratio is about 9 for film A, so the series is useless there. For film B it is about 0.19, and the cubic term adds 0.25 to 3.54 $\mu$C/cm$^2$. The result, 3.79, recovers about two thirds of the difference from 3.91.

The opposite limit of film A is also simple. With $c=0$ and $b>0$, the cubic term dominates at large field, so $P\simeq(E/b)^{1/3}$ and
\begin{equation}
\bar k\simeq k_b+\frac{1}{\varepsilon_0b^{1/3}E^{2/3}} .
\end{equation}
The coefficient $a$, and with it $k(0)$, has disappeared at leading order. In this limit the average permittivity approaches the background value.

\subsection{The permittivity at the operating point is not enough either}

Replacing $k(0)$ by $k(E_0)$ does not repair the linear formula. Integration by parts gives
\begin{equation}
\int_0^{E_0}k\,dE=k(E_0)E_0-\int_0^{E_0}E\,\frac{dk}{dE}\,dE .
\end{equation}
If $k$ falls with field, the last term adds to the charge and $\varepsilon_0k(E_0)E_0$ is too small. If $k$ rises, it is too large. The estimates are 2.79 $\mu$C/cm$^2$ for A, against 3.47, and 4.76 for B, against 3.91. For a monotonic curve the two endpoint estimates bracket the charge, but the brackets here are too wide to rank the films.

\subsection{The voltage at which the ranking changes}

Let $G(E)=D_A(E)-D_B(E)$. Then $G(0)=0$ and
\begin{equation}
\frac{dG}{dE}=\varepsilon_0[k_A(E)-k_B(E)] .
\end{equation}
Between zero and 1 MV/cm, $k_A$ falls and $k_B$ rises, so the permittivities cross once, at 0.299 MV/cm. At that field $G$ has its largest positive value: film A is furthest ahead in charge just when its permittivity advantage ends. The charges become equal later, at 0.723 MV/cm, where the area gained before the first crossing has been cancelled by the area lost after it.

For the fixed 5 nm thickness this is $V_0=0.361$ V, or a supply voltage of about 0.72 V. Below it film A stores more charge; between it and the operating voltage of the example, film B does. Which film stores more charge thus depends on the voltage. The read signals, found from (\ref{read}) below, change order at a lower voltage, $V_0\simeq0.25$ V for the cell and bit line of the example.

\section{From stored charge to read signal}

Before a read the bit line is precharged to $V_{DD}/2$. Suppose that the storage node is at $V_{DD}$, so that the capacitor voltage is $+V_0$. After the access transistor connects them, node and bit line settle at $V_{DD}/2+u$. The bit line has gained charge $C_{BL}u$, while the cell retains $Q(u)$. Charge conservation gives
\begin{equation}
Q(V_0)=Q(u)+C_{BL}u .\label{read}
\end{equation}
The right-hand side increases with $u$. It is zero at $u=0$ and exceeds $Q(V_0)$ at $u=V_0$, so there is one solution between them. For a linear capacitor, $Q=CV$ gives $u=V_0C/(C+C_{BL})$.

With $C_{BL}=30$ fF, the signals from (\ref{read}) are 119 mV for film A and 144 mV for film B. For film A the balance is
\begin{equation}
5.20\ \mathrm{fC}=1.64\ \mathrm{fC}+(30\ \mathrm{fF})(0.1188\ \mathrm{V}) .
\end{equation}
The zero-bias capacitances are 15.9 and 10.6 fF. In the linear formula they predict 173 mV for A and 131 mV for B, which reverses the ranking.

The shape of the curve matters even when two cells store the same initial charge. Let $Q_1(V_0)=Q_2(V_0)$, but $Q_1(V)>Q_2(V)$ for $0<V<V_0$. At the signal $u_2$ of cell 2,
\begin{equation}
Q_1(u_2)+C_{BL}u_2>Q_2(u_2)+C_{BL}u_2=Q_1(V_0).
\end{equation}
For cell 1 the left-hand side is already too large. Since it increases with voltage, the solution for cell 1 satisfies $u_1<u_2$. The cell that retains more charge at low voltage delivers less to the bit line.

Film A has a falling permittivity, so its charge curve is concave and lies above the straight line to its endpoint. A linear capacitor with the same stored charge would give 129 mV instead of 119 mV. Film B has a rising permittivity over this range and a convex curve; its linear equivalent would give 141 mV instead of 144 mV. At equal stored charge and fixed bit-line capacitance, what lowers the read signal is thus the charge retained at the final voltage $u$. A high permittivity at zero bias does not decide this by itself, because it may fall off well before $u$ is reached.

\section{Where the integral fails: polarization jumps}

Equation (\ref{main}) assumes a single-valued response. Consider a third film, H, with $a=0.7529$, $b=-0.200$ and $c=0.020$. It has the same $k(0)=40$ as B, but now $9b^2-20ac=0.0588>0$, and $f'(P)$ vanishes at two positive polarizations. Between them $f'<0$ and the uniform state is unstable.

In a slow upward sweep from $P=0$, the film follows its lower branch to 0.614 MV/cm and then jumps to the upper branch. The field is unchanged during the jump, so $\Delta D=\Delta P$. The charge density is
\begin{equation}
D(E_0)=\varepsilon_0\int_{\text{branches}}k\,dE+\Delta P .
\end{equation}
The permittivity diverges at the end of the lower branch, but its integral is finite. There $E_j-E\propto(P_j-P)^2$, where $j$ marks the jump, so $k$ grows as $(E_j-E)^{-1/2}$, which is integrable.

The branches contribute 3.91 $\mu$C/cm$^2$ and the jump 1.03, for a total of 4.93. A small ac signal applied on either branch records the local slope and misses the jump, here 21\% of the total. For the coefficients chosen here, the integral alone happens to be nearly equal to the charge of film B, although film H stores 26\% more. A large-signal measurement of the transferred charge is needed.

On the way down, film H returns to the lower branch at 0.545 MV/cm, above the field of 0.36 MV/cm ($u=181$ mV) at which a read on the 30 fF bit line ends, so the read releases the charge of the jump. What matters is the return field compared with the final field $u/d$, not compared with zero. If the read ends on the upper branch at a field above the return field, as it does whenever the return field is negative and $u>0$, the charge of the jump is not released. The charge available for reading is the difference between initial and final charge on the path actually followed.

\section{The model beside real cells}

A permittivity of some tens, a thickness of about 5 nm, a supply near 1 V and a cell capacitance of order 10 fF are assumed here as rough values for hafnia--zirconia memory capacitors. The two permittivity curves are not fits to measured films, and the strong fall in film A was chosen to produce a reversal. Film H is also invented: its coefficients place the jump below the operating field, whereas antiferroelectric-like zirconia films typically switch at higher fields. Real electrodes break the assumption that the whole voltage drops across the film. A series interface layer equivalent to 0.05 nm of SiO$_2$, a rough value, lowers the charges to 3.21 and 3.45 $\mu$C/cm$^2$. Film B loses more, mainly because its permittivity is higher near the operating field, and also because its larger displacement puts more voltage across the layer. A thicker layer, equivalent to 0.2 nm of SiO$_2$, reverses the charge ranking by a small margin, with 2.60 for A and 2.59 for B, but film B still gives the larger read signal, 103 mV against 99 mV. A coaxial cell with 15 nm inner radius, compared at equal linear capacitance, changes each charge by less than 0.1\%. Temperature may also matter: an assumed 10\% shift of $a$, taken in opposite directions to oppose the ranking, gives 3.49 and 3.65. Together with the 0.05 nm interface layer it leaves film B ahead by only 0.03 $\mu$C/cm$^2$, practically a tie. The charge advantage of B is thus a property of the stated parameters, and a real choice needs curves measured at the temperature of use. Leakage at a rough limit of $10^{-7}$ A/cm$^2$ removes 0.0064 $\mu$C/cm$^2$ in 64 ms, about 0.2\% of the charge, and the field is a quarter of an assumed breakdown field of 4 MV/cm. Grain-to-grain variation, domain motion and fatigue are not included. The remaining values are in the numerical output below.

\section*{Computed values}
\begin{verbatim}
eps0 = 0.08854 (uC/cm2)/(MV/cm); background kb = 25
thickness 5.0 nm, VDD 1.0 V, V0 0.50 V
operating field 1.00 MV/cm
cell area 0.15 um2, bit line 30 fF
coefficients a, b, c for E in MV/cm and P in uC/cm2:
  film A: 0.3227, 0.300, 0.000
  film B: 0.7529, -0.080, 0.008
  film H: 0.7529, -0.200, 0.020
E (MV/cm), k of A, k of B:
  0.00  60.00  40.00
  0.25  42.85  40.55
  0.50  35.88  42.50
  0.75  33.03  47.07
  1.00  31.48  53.70
peak k: A 60.00; B 53.74 at 1.01 MV/cm
film A: P at V0 = 1.2562 uC/cm2
  charge density 3.470 uC/cm2, cell 5.205 fC
  five-point Simpson 3.444 uC/cm2
  average k = 39.19
  estimate k(0)*E: 5.313 uC/cm2
  estimate k(E)*E: 2.787 uC/cm2
  zero-bias capacitance 15.94 fF
  bit-line signal 118.8 mV
  signal, linear with same charge 128.8 mV
  signal predicted from k(0) 173.5 mV
film B: P at V0 = 1.6986 uC/cm2
  charge density 3.912 uC/cm2, cell 5.868 fC
  five-point Simpson 3.905 uC/cm2
  average k = 44.18
  estimate k(0)*E: 3.542 uC/cm2
  estimate k(E)*E: 4.755 uC/cm2
  zero-bias capacitance 10.63 fF
  bit-line signal 144.2 mV
  signal, linear with same charge 140.6 mV
  signal predicted from k(0) 130.8 mV
charge ratio B/A = 1.128
k curves cross at 0.299 MV/cm
charges cross at 0.723 MV/cm, 0.361 V
film H: jump up 0.614, back 0.545 MV/cm
  small-signal integral 3.906 uC/cm2
  missed jump 1.027, total 4.933 uC/cm2
interface 0.05 nm SiO2 equivalent (k 3.9):
  charge A 3.209, B 3.445 uC/cm2
coaxial, inner radius 15 nm:
  charge A 3.467, B 3.913 uC/cm2
a shifted 10% against the ranking:
  charge A 3.493, B 3.647 uC/cm2
  with interface too, B minus A 0.028 uC/cm2
tunnelling: 2.0 eV, mass 0.3, 358 K
  current 1.4e-08 A/cm2, loss 9.1e-04 uC/cm2
leakage limit 1e-07 A/cm2 for 64 ms
  loss 0.0064 uC/cm2
breakdown 4 MV/cm, margin 4.0
\end{verbatim}
